# Choosing Stopping Sizes for Crystal Cluster Growth Probabilities: verification in Python

```python
"""
Result under test: a cluster of n atoms that gains or loses one atom at a time
reaches a large size before dissolving with probability P(n). At the critical
size n* of a high and broad classical barrier, and with the number of attachment
sites proportional to n^(2/3),
    P(n*) = 1/2 + (1/9) sqrt(3/(pi w*)) + smaller terms,
where w* is the barrier divided by kT. P is found by a tridiagonal elimination
that uses no subtraction.
Symbols: w = work of formation / kT; up_link[j], down_link[j] = rates across the
link between neighbouring sizes; Z = Zeldovich factor; J = nucleation rate.
Example: crystal nuclei in amorphous silicon, rough typical inputs, nm, eV, K, s.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import erf


def link_rates(w, first, split=0.5):
    """Rates in units of the site rate; split = share of energy step in attachment."""
    sizes = first + np.arange(len(w) - 1)
    sites = 4.0 * sizes ** (2 / 3)
    step = np.diff(w)
    return sites * np.exp(-split * step), sites * np.exp((1 - split) * step)


def growth_probability(w, first, split=0.5):
    """Tridiagonal elimination; P = 0 at the first size and 1 at the last."""
    up_link, down_link = link_rates(w, first, split)
    up, down = up_link.tolist(), down_link.tolist()
    last = len(w) - 1
    ratio = [0.0] * last
    q = 1.0                                  # q = 1 - P(n)/P(n+1)
    for i in range(1, last):
        total = up[i] + down[i - 1] * q
        ratio[i] = up[i] / total
        q = down[i - 1] * q / total
    prob = np.zeros(last + 1)
    prob[last] = 1.0
    for i in range(last - 1, 0, -1):
        prob[i] = ratio[i] * prob[i + 1]
    return prob


def leading_excess(w_star):
    return math.sqrt(3 / (math.pi * w_star)) / 9


# ---------- example inputs (rough typical values) ----------
temperature = 873.0          # K
drive = 0.10                 # eV per atom, amorphous to crystal
gamma = 1.5                  # eV/nm^2, interface energy
omega = 0.02                 # nm^3, volume per atom
front_speed = 1.0            # nm/s, epitaxial front
layer = 100.0                # nm, amorphous layer
kT = const.k * temperature / const.e
shape = (36 * math.pi) ** (1 / 3) * omega ** (2 / 3)
site_rate = front_speed * shape / (8 * omega * math.sinh(drive / (2 * kT)))
front_time = layer / front_speed


def example(drive_value, gamma_value):
    n_star = (2 * gamma_value * shape / (3 * drive_value)) ** 3
    barrier = n_star * drive_value / 2
    sizes = np.arange(1, math.ceil(4 * n_star) + 1)
    w = (-sizes * drive_value + gamma_value * shape * sizes ** (2 / 3)) / kT
    prob = growth_probability(w, 1)
    up_link, _ = link_rates(w, 1)
    rate = site_rate * up_link[0] * math.exp(-w[0]) / omega * prob[1]
    return n_star, barrier, sizes, w, prob, np.interp(n_star, sizes, prob), rate


def extended_fraction(rate):
    return math.pi / 3 * rate * front_speed ** 3 * front_time ** 4


n_star, barrier, sizes, w, prob, p_star, J = example(drive, gamma)
w_star = barrier / kT
r_star = 2 * gamma * omega / drive
kappa = 2 * w_star / (3 * n_star ** 2)
Z = math.sqrt(kappa / (2 * math.pi))

# Critical size, barrier and curvature against the tabulated work of formation
top = int(np.argmax(w))
assert abs(sizes[top] - n_star) < 1
assert abs(w[top] - w_star) < 0.01
assert abs(-(w[top + 1] - 2 * w[top] + w[top - 1]) / kappa - 1) < 0.05
assert abs((3 * n_star * omega / (4 * math.pi)) ** (1 / 3) - r_star) < 1e-10

# Probability from its definition: many random steps, by squaring the jump matrix
up_link, down_link = link_rates(w, 1)
count = len(w)
jump = np.zeros((count, count))
jump[0, 0] = jump[-1, -1] = 1.0
for i in range(1, count - 1):
    total = up_link[i] + down_link[i - 1]
    jump[i, i + 1] = up_link[i] / total
    jump[i, i - 1] = down_link[i - 1] / total
for _ in range(17):
    jump = jump @ jump
jump_error = np.max(np.abs(jump[:, -1] - prob))
assert jump_error < 1e-9

# Closed sum over link resistances, relative accuracy even where P is tiny
resistance = np.exp(w[:-1]) / up_link
closed = np.cumsum(resistance) / np.sum(resistance)
closed_error = np.max(np.abs(prob[1:] / closed - 1))
assert closed_error < 1e-10

# End sizes far outside the barrier top barely change P at the critical size
short = growth_probability(w[9:int(3 * n_star)], 10)
p_short = np.interp(n_star, 10 + np.arange(len(short)), short)
assert abs(p_short - p_star) < 1e-3

# Error-function profile with its first asymmetry correction
z = math.sqrt(3 * w_star) * ((sizes / n_star) ** (1 / 3) - 1)
symmetric = 0.5 * (1 + erf(z))
corrected = symmetric + leading_excess(w_star) * (1 + z ** 2) * np.exp(-z ** 2)
error_symmetric = np.max(np.abs(prob - symmetric))
error_corrected = np.max(np.abs(prob - corrected))
assert error_corrected < 0.005 and error_corrected < 0.4 * error_symmetric
assert abs(p_star - 0.5 - leading_excess(w_star)) < 0.002

# Law at the critical size for a family of broad barriers, low to high
big = 2000
big_sizes = np.arange(1, 16 * big + 1)
family = []
for height in (1.0, 10.0, 30.0, 100.0, 1000.0):
    x = big_sizes / big
    w_big = height * (3 * x ** (2 / 3) - 2 * x)
    value = growth_probability(w_big, 1)[big - 1]
    family.append((height, value, 0.5 + leading_excess(height)))
    if height >= 10:
        relative = (value - 0.5) / leading_excess(height) - 1
        assert abs(relative) < 1 / height + 3 / big
    if height == 30.0:
        other = growth_probability(w_big, 1, split=0.0)[big - 1]
        z_big = math.sqrt(2 * height / 3 / (2 * math.pi)) / big
        half_atom_ratio = (value - other) / (z_big / 2)
        assert abs(half_atom_ratio - 1) < 0.1


# Broad but low barrier: independent quadrature over the cluster radius
def radius_weight(y):
    return math.exp(3 * y ** 2 - 2 * y ** 3)


below = quad(radius_weight, big ** (-1 / 3), 1)[0]
above = quad(radius_weight, 1, 16 ** (1 / 3))[0]
p_low_quad = below / (below + above)
assert abs(family[0][1] - p_low_quad) < 0.01
assert family[0][1] > 0.55
p_other = np.interp(n_star, sizes, growth_probability(w, 1, split=0.0))

# Nucleation rate from stationary populations with absorbing large size
inner = count - 2
up_s, down_s = site_rate * up_link, site_rate * down_link
band = np.zeros((3, inner))
band[0, 1:] = down_s[1:inner]
band[1] = -(up_s[1:inner + 1] + down_s[:inner])
band[2, :-1] = up_s[1:inner]
source = np.zeros(inner)
source[0] = up_s[0] * math.exp(-w[0]) / omega
steady = -solve_banded((1, 1), band, source)
J_population = up_s[inner] * steady[-1]
assert abs(J_population / J - 1) < 1e-6
J_zeldovich = site_rate * 4 * n_star ** (2 / 3) * Z * math.exp(-w_star) / omega
assert abs(J_zeldovich / J - 1) < 0.03

# Time lag: one more solve, checked by implicit time stepping from no clusters
lag = up_s[inner] * (-solve_banded((1, 1), band, steady))[-1] / J_population
h, steps = 0.1, 800
implicit = -h * band
implicit[1] += 1.0
population, passed = np.zeros(inner), 0.0
for _ in range(steps):
    population = solve_banded((1, 1), implicit, population + h * source)
    passed += h * up_s[inner] * population[-1]
lag_stepped = h * steps - passed / J_population
assert abs(lag_stepped / lag - 1) < 1e-3
assert lag < 0.2 * front_time

# Extended grain fraction in an unbounded solid, from the sum over birth times;
# cut-off of grains by the front and the surface is left out, so X is too high
X = extended_fraction(J)
X_sum = quad(lambda t: J * 4 * math.pi / 3
             * (front_speed * (front_time - t)) ** 3, 0, front_time)[0]
assert abs(X_sum / X - 1) < 1e-8

# ---------- sizes of neglected effects ----------
soft = example(drive, 0.9 * gamma)
stiff = example(drive, 1.1 * gamma)
shear, poisson, misfit = 50.0, 0.25, 0.006      # GPa, none, linear strain
shear_ev = shear * 1e9 * 1e-27 / const.e        # eV/nm^3
strain = 2 * shear_ev * (1 + poisson) / (1 - poisson) * misfit ** 2 * omega
strained = example(drive - strain, gamma)
rng = np.random.default_rng(7)
roughness = 0.1                                # eV, independent for each size
rough = np.array([np.interp(n_star, sizes, growth_probability(
    w + rng.normal(0, roughness / kT, count), 1)) for _ in range(400)])
bond = math.sqrt(3) / 4 * (8 * omega) ** (1 / 3)


def surface_ratio(angle):
    """Surface/bulk nucleation rate, full layer; cap contact angle in degrees."""
    c = math.cos(math.radians(angle))
    factor = (2 + c) * (1 - c) ** 2 / 4
    return omega ** (1 / 3) / layer * math.exp((1 - factor) * w_star)


to_cm3 = 1e21
print(f"Temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"Driving energy {drive:.2f} eV per atom")
print(f"Interface energy {gamma:.2f} eV/nm^2")
print(f"Atomic volume {omega:.3f} nm^3, shape factor s = {shape:.4f} nm^2")
print(f"Front speed {front_speed:.1f} nm/s, layer {layer:.0f} nm")
print(f"Front crossing time {front_time:.0f} s")
print(f"Site rate from front speed {site_rate:.3f} 1/s")
print(f"Critical size n* = {n_star:.2f} atoms")
print(f"Critical radius {r_star:.3f} nm = {10 * r_star:.2f} angstrom")
print(f"Barrier W* = {barrier:.3f} eV, w* = {w_star:.2f} (in kT)")
print(f"Curvature kappa = {kappa:.5f}, width {kappa ** -0.5:.2f} atoms")
print(f"Zeldovich factor Z = {Z:.4f}")
print(f"End sizes: dissolved {sizes[0]}, grown {sizes[-1]} atoms")
for n in (2, 20, 30, 40, 45, 46, 50, 60, 80):
    print(f"  P({n}) = {prob[n - 1]:.5g}")
print(f"P(n*) interpolated = {p_star:.5f}")
print(f"P(n*) asymptotic law = {0.5 + leading_excess(w_star):.5f}")
print(f"P(n*) with end sizes 10 and {9 + len(short)}: {p_short:.5f}")
print(f"P(n*) with barrier-free attachment = {p_other:.5f}")
print(f"Largest error, jump matrix: {jump_error:.1e}")
print(f"Largest relative error, closed sum: {closed_error:.1e}")
print(f"Profile error: erf only {error_symmetric:.4f}")
print(f"Profile error: corrected {error_corrected:.4f}")
print(f"Broad barriers with n* = {big} atoms:")
for height, value, law in family:
    print(f"  w* = {height:.0f}: P(n*) = {value:.5f}, law {law:.5f}")
print(f"Low barrier w* = 1, radius quadrature: {p_low_quad:.5f}")
print(f"Half-atom shift, found / predicted: {half_atom_ratio:.3f}")
print(f"Nucleation rate J = {J * to_cm3:.3e} cm^-3 s^-1")
print(f"Zeldovich estimate {J_zeldovich * to_cm3:.3e} cm^-3 s^-1")
print(f"Time lag to size {sizes[-1]}: {lag:.3f} s")
print(f"Time lag by time stepping: {lag_stepped:.3f} s")
print(f"Extended grain fraction, no front or surface cut-off: {X:.3e}")
print("Neglected effects:")
for name, case in (("gamma -10%", soft), ("gamma +10%", stiff),
                   ("misfit strain", strained)):
    print(f"  {name}: n* = {case[0]:.1f}, W* = {case[1]:.3f} eV")
    print(f"    P(n*) = {case[5]:.4f}, J ratio {case[6] / J:.3g}, "
          f"fraction {extended_fraction(case[6]):.2e}")
print(f"  Strain inputs: {shear:.0f} GPa, {poisson:.2f}, {misfit:.3f}")
print(f"  Strain energy {strain:.2e} eV per atom")
print(f"  Roughness {roughness:.1f} eV: P(n*) mean {rough.mean():.3f}, "
      f"spread {rough.std():.3f}")
print(f"  Bond length {bond:.3f} nm, over r*: {bond / r_star:.2f}")
print(f"  Surface/bulk nucleation rate, 120 deg: {surface_ratio(120):.3g}")
print(f"  Surface/bulk nucleation rate, 90 deg: {surface_ratio(90):.3g}")
print("verified")
```

It prints:

```
Temperature 873 K, kT = 0.07523 eV
Driving energy 0.10 eV per atom
Interface energy 1.50 eV/nm^2
Atomic volume 0.020 nm^3, shape factor s = 0.3563 nm^2
Front speed 1.0 nm/s, layer 100 nm
Front crossing time 100 s
Site rate from front speed 3.116 1/s
Critical size n* = 45.24 atoms
Critical radius 0.600 nm = 6.00 angstrom
Barrier W* = 2.262 eV, w* = 30.07 (in kT)
Curvature kappa = 0.00979, width 10.10 atoms
Zeldovich factor Z = 0.0395
End sizes: dissolved 1, grown 181 atoms
  P(2) = 5.7925e-11
  P(20) = 0.0020564
  P(30) = 0.056431
  P(40) = 0.31603
  P(45) = 0.51129
  P(46) = 0.55041
  P(50) = 0.69536
  P(60) = 0.92167
  P(80) = 0.99883
P(n*) interpolated = 0.52064
P(n*) asymptotic law = 0.51980
P(n*) with end sizes 10 and 135: 0.52063
P(n*) with barrier-free attachment = 0.50038
Largest error, jump matrix: 3.3e-15
Largest relative error, closed sum: 1.3e-15
Profile error: erf only 0.0214
Profile error: corrected 0.0025
Broad barriers with n* = 2000 atoms:
  w* = 1: P(n*) = 0.58526, law 0.60858
  w* = 10: P(n*) = 0.53628, law 0.53434
  w* = 30: P(n*) = 0.52016, law 0.51982
  w* = 100: P(n*) = 0.51092, law 0.51086
  w* = 1000: P(n*) = 0.50344, law 0.50343
Low barrier w* = 1, radius quadrature: 0.58301
Half-atom shift, found / predicted: 1.031
Nucleation rate J = 2.702e+10 cm^-3 s^-1
Zeldovich estimate 2.733e+10 cm^-3 s^-1
Time lag to size 181: 3.092 s
Time lag by time stepping: 3.092 s
Extended grain fraction, no front or surface cut-off: 2.830e-03
Neglected effects:
  gamma -10%: n* = 33.0, W* = 1.649 eV
    P(n*) = 0.5247, J ratio 3.27e+03, fraction 9.24e+00
  gamma +10%: n* = 60.2, W* = 3.011 eV
    P(n*) = 0.5177, J ratio 5.01e-05, fraction 1.42e-07
  misfit strain: n* = 46.3, W* = 2.296 eV
    P(n*) = 0.5205, J ratio 0.634, fraction 1.79e-03
  Strain inputs: 50 GPa, 0.25, 0.006
  Strain energy 7.49e-04 eV per atom
  Roughness 0.1 eV: P(n*) mean 0.508, spread 0.117
  Bond length 0.235 nm, over r*: 0.39
  Surface/bulk nucleation rate, 120 deg: 0.298
  Surface/bulk nucleation rate, 90 deg: 9.18e+03
verified
```
